# Appendix: Depth of aluminium spikes formed by silicon dissolution

A pure aluminium film that touches silicon through a contact window takes up silicon during an anneal. The removed silicon leaves pits, which aluminium fills. This appendix derives the mean depth of these spikes from a balance of silicon atoms, with the uptake by the attached line found from the diffusion equation.

## 1. Geometry, symbols and premises

The contact window has area $A_c$ and is covered by aluminium of thickness $h$. One aluminium line of width $w$ and the same thickness $h$ leaves the contact on one side. The coordinate $x$ runs along the line, with $x=0$ at its mouth, where it joins the contact, and $x>0$ inside the line. A flux is counted as positive when it points towards larger $x$.

The concentration $c$ is the number of dissolved silicon atoms per volume of aluminium. Its saturation value at the anneal temperature is $C_s$. The atomic density of crystalline silicon is $N_{\mathrm{Si}}$. The spikes have total volume $V_s$ and total area $A_s\le A_c$, where the area is measured in the plane of the original interface. Their mean depth is defined by

$$
d=\frac{V_s}{A_s}. \tag{1}
$$

The premises are as follows.

1. The aluminium contains no silicon at $t=0$, and the temperature is constant for $t>0$.
2. Dissolution at the interface and mixing over the contact are fast enough that all aluminium belonging to the contact has $c=C_s$ from the start of the anneal. The whole cross-section of the line mouth is held at this value.
3. Silicon moves in the line by diffusion with a constant coefficient $D$. The top, bottom and side faces of the line let no silicon through.
4. The line is semi-infinite. Section 5 replaces this premise by a finite length and bounds the change.
5. Dissolved silicon does not change the volume of the aluminium. The aluminium that fills the spikes comes from the film over the contact, so the aluminium belonging to the contact keeps the total volume $A_c h$. This requires $V_s\le A_c h$.
6. All dissolved silicon comes from the spikes, and none is precipitated during the anneal.

## 2. Balance of silicon atoms

A spike volume $V_s$ corresponds to $N_{\mathrm{Si}}V_s$ atoms removed from the crystal. By premise 6 these atoms are all in solution, either in the aluminium belonging to the contact or in the line. Premises 2 and 5 give the first share as $C_sA_ch$. Let $Q(t)$ be the number of atoms that have entered the line per area of its cross-section. That cross-section is $wh$, so

$$
N_{\mathrm{Si}}V_s=C_sA_ch+wh\,Q(t). \tag{2}
$$

The first term counts the aluminium in the spikes together with that left above the contact. Adding a separate term for the spike filling would count the same aluminium twice.

It remains to find $Q(t)$.

## 3. Diffusion into the line

### Reduction to one dimension

The concentration is uniform over the line's cross-section at $t=0$ and is held uniform over the mouth. A field $c(x,t)$ that does not vary across the line has no gradient normal to the top, bottom or side faces, so it meets the condition of zero flux there. The problem is therefore solved by a function of $x$ and $t$ obeying

$$
\frac{\partial c}{\partial t}=D\frac{\partial^2c}{\partial x^2},\qquad x>0,\ t>0, \tag{3}
$$

with

$$
c(x,0)=0,\qquad c(0,t)=C_s,\qquad c(x,t)\to0\ \text{ for } x\to\infty. \tag{4}
$$

### Concentration profile

The conditions contain no length, while $D$ and $t$ combine into the length $\sqrt{Dt}$. This suggests the trial form

$$
c(x,t)=C_s f(\eta),\qquad \eta=\frac{x}{2\sqrt{Dt}}. \tag{5}
$$

The derivatives of $\eta$ are $\partial\eta/\partial t=-\eta/(2t)$ and $\partial\eta/\partial x=1/(2\sqrt{Dt})$. Hence

$$
\frac{\partial c}{\partial t}=-\frac{C_s\eta}{2t}f'(\eta),\qquad
D\frac{\partial^2c}{\partial x^2}=\frac{C_s}{4t}f''(\eta).
$$

Equating the two and multiplying by $4t/C_s$ turns the diffusion equation into

$$
f''+2\eta f'=0. \tag{6}
$$

This is a first-order equation for $f'$, with solution $f'=Ke^{-\eta^2}$. The mouth condition gives $f(0)=1$. Both the initial condition and the condition far along the line give $f(\infty)=0$. Integrating $f'$ from zero to infinity yields

$$
-1=K\int_0^\infty e^{-\eta^2}\,d\eta=K\frac{\sqrt\pi}{2},
$$

so that $K=-2/\sqrt\pi$. The profile is then

$$
c(x,t)=C_s\,\mathrm{erfc}\!\left(\frac{x}{2\sqrt{Dt}}\right),\qquad
\mathrm{erfc}(\eta)=\frac{2}{\sqrt\pi}\int_\eta^\infty e^{-s^2}\,ds. \tag{7}
$$

Bounded solutions of (3) with the data (4) are unique, so the trial form has produced the required solution.

### Uptake from the flux

Fick's first law gives the flux through the mouth:

$$
J(0,t)=-D\left.\frac{\partial c}{\partial x}\right|_{x=0}
=D\,C_s\,\frac{2}{\sqrt\pi}\,\frac{1}{2\sqrt{Dt}}
=C_s\sqrt{\frac{D}{\pi t}}. \tag{8}
$$

The flux diverges at $t=0$, but its time integral converges:

$$
Q(t)=\int_0^tC_s\sqrt{\frac{D}{\pi s}}\,ds
=2C_s\sqrt{\frac{Dt}{\pi}}. \tag{9}
$$

### Uptake from the profile

The same number follows by counting the atoms in the line at time $t$. With $x=2\sqrt{Dt}\,\eta$,

$$
\int_0^\infty c(x,t)\,dx=2C_s\sqrt{Dt}\int_0^\infty\mathrm{erfc}(\eta)\,d\eta.
$$

Integration by parts, with vanishing boundary terms, gives

$$
\int_0^\infty\mathrm{erfc}(\eta)\,d\eta
=\frac{2}{\sqrt\pi}\int_0^\infty\eta e^{-\eta^2}\,d\eta
=\frac{1}{\sqrt\pi}.
$$

The content is thus $2C_s\sqrt{Dt/\pi}$, in agreement with (9). The length

$$
\ell(t)=2\sqrt{\frac{Dt}{\pi}} \tag{10}
$$

is therefore the length of fully saturated line that would hold as much silicon as the actual profile.

## 4. Spike depth

Inserting (9) in the atom balance (2) and dividing by $N_{\mathrm{Si}}$ gives

$$
V_s=\frac{C_s}{N_{\mathrm{Si}}}\,h\left[A_c+2w\sqrt{\frac{Dt}{\pi}}\right].
$$

Division by the spike area, according to definition (1), gives the result:

$$
\boxed{\,d(t)=\frac{C_s}{N_{\mathrm{Si}}}\,\frac{h}{A_s}
\left[A_c+2w\sqrt{\frac{Dt}{\pi}}\right]\,} \tag{11}
$$

The ratio $C_s/N_{\mathrm{Si}}$ is a pure number. The bracket is an area, so the right-hand side has the dimension of $h$, a length.

### Contact term and line term

The first term in the bracket is the silicon held over the contact. The second is the silicon carried into the line. They are equal when $2w\sqrt{Dt/\pi}=A_c$, that is, at

$$
t_\times=\frac{\pi A_c^2}{4w^2D}. \tag{12}
$$

For $t>t_\times$ the line takes up more silicon than the aluminium belonging to the contact. The line term grows as $\sqrt t$, so a fourfold anneal time doubles it.

### Concentration of the attack

The dissolved volume $V_s$ does not contain $A_s$. If the whole window dissolves evenly, then $A_s=A_c$ and the depth is

$$
d_u=\frac{V_s}{A_c}=\frac{A_s}{A_c}\,d. \tag{13}
$$

Restricting the same loss of silicon to the area $A_s$ thus multiplies the depth by $A_c/A_s$.

### Mean depth and tip depth

For spikes with vertical walls and a flat bottom, all of the same depth, $d$ is also the greatest depth. For pyramids of equal depth $H$ and total base area $A_s$, the total cross-section at depth $z$ is $A_s(1-z/H)^2$. Their volume is

$$
V_s=A_s\int_0^H\left(1-\frac zH\right)^2dz=\frac{A_sH}{3},
$$

and the tip depth is $H=3d$.

### Time to reach a junction

Let a junction lie at depth $x_j$ below the original interface, and let flat-bottomed spikes keep a constant area $A_s$ as they deepen. Setting $d(t_j)=x_j$ in (11) and isolating the root gives

$$
2w\sqrt{\frac{Dt_j}{\pi}}=\frac{N_{\mathrm{Si}}A_sx_j}{C_sh}-A_c.
$$

If the right-hand side is positive, squaring gives

$$
t_j=\frac{\pi}{4w^2D}\left[\frac{N_{\mathrm{Si}}A_sx_j}{C_sh}-A_c\right]^2. \tag{14}
$$

If it is zero or negative, the saturation of the aluminium belonging to the contact is by itself enough to bring the spikes to the junction.

### Aluminium that already contains silicon

Suppose that premise 1 is changed so that the film starts with a uniform concentration $C_0<C_s$. The difference $c-C_0$ obeys the same diffusion equation. It starts at zero and is held at $C_s-C_0$ at the mouth. The silicon taken up over the contact is $(C_s-C_0)A_ch$. Both terms of the balance therefore carry the factor $C_s-C_0$ in place of $C_s$, and

$$
d(t)=\frac{C_s-C_0}{N_{\mathrm{Si}}}\,\frac{h}{A_s}
\left[A_c+2w\sqrt{\frac{Dt}{\pi}}\right]. \tag{15}
$$

The depth falls linearly with the initial silicon content and tends to zero as $C_0$ approaches $C_s$.

## 5. A line of finite length

Let the line end at $x=L$ in a face that lets no silicon through. Denote its concentration by $c_L$ and its uptake per cross-section by $Q_L$. The semi-infinite solution (7) and its uptake (9) are written $c_\infty$ and $Q_\infty$. The difference $v=c_L-c_\infty$ obeys the diffusion equation on $0<x<L$, with

$$
v(x,0)=0,\qquad v(0,t)=0,\qquad
\left.\frac{\partial v}{\partial x}\right|_{x=L}
=-\left.\frac{\partial c_\infty}{\partial x}\right|_{x=L}>0.
$$

The jumps of the two concentrations at $x=0$, $t=0$ cancel in $v$. By the maximum principle for the diffusion equation, a negative minimum of $v$ would have to occur at $x=L$. There it would require $\partial v/\partial x\le0$, which contradicts the last condition. Hence $v\ge0$.

Two bounds follow. First, $v\ge0$ and $v(0,t)=0$ imply $\partial v/\partial x\ge0$ at the mouth. The flux into the finite line is then no larger than the flux into the semi-infinite one, and $Q_L\le Q_\infty$. Second, integrating $c_L\ge c_\infty$ over the finite line gives

$$
Q_L\ge\int_0^Lc_\infty\,dx=Q_\infty-\int_L^\infty c_\infty\,dx.
$$

With $u=L/(2\sqrt{Dt})$, integration by parts evaluates the last integral:

$$
\int_L^\infty c_\infty\,dx
=2C_s\sqrt{Dt}\left[\frac{e^{-u^2}}{\sqrt\pi}-u\,\mathrm{erfc}(u)\right].
$$

Dividing by $Q_\infty$ yields

$$
(1-\varepsilon)Q_\infty\le Q_L\le Q_\infty,\qquad
\varepsilon=e^{-u^2}-\sqrt\pi\,u\,\mathrm{erfc}(u). \tag{16}
$$

Only the line term of (11) is affected. The finite length therefore lowers the depth by at most

$$
\Delta d=\varepsilon\,\frac{C_s}{N_{\mathrm{Si}}}\,\frac{h}{A_s}\,2w\sqrt{\frac{Dt}{\pi}}. \tag{17}
$$

## 6. Numerical illustration: pure aluminium contact at 400 °C

The model contact is annealed at 400 °C for 1800 s. The temperature enters through the values chosen for $C_s$ and $D$. These two values, the silicon atomic density and the spike area are assumed parameters, so the depths below are results of the model.

| Quantity | Value | Status |
|---|---:|---|
| Contact area $A_c$ | 4 µm² | given |
| Line width $w$ | 4 µm | given |
| Film thickness $h$ | 1 µm | given |
| Line length $L$ | 200 µm | given |
| Junction depth $x_j$ | 0.5 µm | given |
| Total spike area $A_s$ | 0.5 µm² | assumed |
| Saturation concentration $C_s$ | 1.5 × 10²⁰ cm⁻³ | assumed |
| Silicon atomic density $N_{\mathrm{Si}}$ | 5 × 10²² cm⁻³ | assumed |
| Diffusion coefficient $D$ | 10⁻⁸ cm²/s | assumed |

The equivalent saturated length (10) is $\ell=$ 47.9 µm. The line term in the bracket of (11) is then $w\ell=$ 191 µm², to which the contact adds 4 µm². With $C_s/N_{\mathrm{Si}}=$ 0.00300, the dissolved silicon volume is

$V_s=$ 0.586 µm³.

This is smaller than the aluminium volume $A_ch=$ 4 µm³, as premise 5 requires. Division by the spike area gives the mean spike depth

**$d=$ 1.17 µm.**

Even dissolution over the whole window would give $d_u=$ 0.147 µm, which is less than the junction depth. The spikes, in contrast, pass the junction. If they are flat-bottomed and keep their area, (14) places the crossing at $t_j=$ 309 s. The contact and line terms are equal much earlier in the sequence, at $t_\times=$ 0.785 s.

For the given line length, (17) limits the reduction of the mean depth to 0.32 nm.